# Two-Body Binding by Massless Scalar Exchange in the Wick–Cutkosky Model: test program

```python
# Wick-Cutkosky model: ladder Bethe-Salpeter equation, two scalars of mass m,
# massless scalar exchange, static potential -alpha*hbar*c/r. Units m = c = hbar = 1.
# eta = M/2m, eps^2 = 1-eta^2, lam = alpha/pi, Q(z) = eps^2+eta^2 z^2,
# A(z) = p^2+eps^2+2i eta z p4.  Under test:
#   g'' + lam g/((1-z^2)Q) = 0, g(+-1)=0, is equivalent to the 4D Euclidean equation;
#   1/lam = (pi/2eps)[1+(4eps/pi)(ln 4eps - 1/2)+...],
#   B = 2m-M = (alpha^2/4)[1+(4alpha/pi)(ln alpha + ln2 - 1/2)+...];
#   the alpha^3 term is retardation + stretched box and is cancelled by crossed graphs.
import numpy as np, sympy as sp, itertools
from numpy import pi, log, sqrt
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.optimize import brentq
from scipy.fft import dstn
from scipy.sparse.linalg import LinearOperator, eigs
from scipy import constants as const
GL = np.polynomial.legendre.leggauss

def series(lam, eps, n=90):          # Frobenius coefficients of g in s = 1-z
    e = 1-eps**2; P = [2, -1-4*e, 4*e, -e]
    c = np.zeros(n+1); d = np.zeros(n); c[1] = 1
    for k in range(1, n):
        d[k] = -(lam*c[k]+sum(P[j]*d[k-j] for j in (1, 2, 3) if k >= j))/P[0]
        c[k+1] = d[k]/(k*(k+1))
    return np.polynomial.Polynomial(c)
def inner(lam, eps, dense=False):    # even solution from z=0 to 1/2, z = eps sinh t
    e = 1-eps**2
    def f(t, y):
        sh, ch = np.sinh(t), np.cosh(t)
        return [y[1]*eps*ch, -lam*y[0]*ch/((1-(eps*sh)**2)*eps*(1+e*sh*sh))]
    return solve_ivp(f, [0, np.arcsinh(0.5/eps)], [1., 0.], method='DOP853',
                     rtol=1e-12, atol=1e-14, dense_output=dense)
def mismatch(lam, eps):
    g, dg = inner(lam, eps).y[:, -1]; s = series(lam, eps)
    return -g*s.deriv()(0.5)-dg*s(0.5)
def Dint(eps):
    f = lambda t: ((1-eps*np.sinh(t))/(1+eps*np.sinh(t))*np.cosh(t)
                   / (eps*(1+(1-eps**2)*np.sinh(t)**2)))
    return 2*quad(f, 0, np.arcsinh(1/eps), epsabs=0, epsrel=1e-12, limit=200)[0]
def lam_1d(eps):                     # bracket = trace bound and variational bound
    eta = sqrt(1-eps**2); lo = eps*eta/np.arctan(eta/eps) if eta > 0 else 1.0
    return brentq(mismatch, lo, 2/Dint(eps), args=(eps,), xtol=1e-30, rtol=1e-14)
def eps_of_alpha(a):
    return brentq(lambda e: mismatch(a/pi, e), a/4, a/2, xtol=1e-30, rtol=1e-13)

def alpha_4d(m1, m2, M, nth, nx=159):  # 4D equation on a (ln p, theta) grid, no ansatz
    a = (M*M+m1*m1-m2*m2)/(2*M); b = M-a; c = m1*m1-a*a
    x0, x1 = 0.5*log(c)-15, log(m2)+15
    p = np.exp(x0+(x1-x0)*np.arange(1, nx+1)/(nx+1))[:, None]
    th = (pi*np.arange(1, nth+1)/(nth+1))[None, :]
    W = p*p/((p*p+c+2j*a*p*np.cos(th))*(p*p+c-2j*b*p*np.cos(th)))
    T = (pi*np.arange(1, nx+1)/(x1-x0))[:, None]**2+np.arange(1, nth+1)[None, :]**2
    S = lambda v: dstn(v.real, type=1, norm='ortho')+1j*dstn(v.imag, type=1, norm='ortho')
    op = LinearOperator((nx*nth,)*2, dtype=complex,
                        matvec=lambda v: S(S(W*v.reshape(nx, nth))/T).ravel())
    mu, v = eigs(op, k=1, v0=np.ones(nx*nth, complex), tol=1e-12)
    assert abs(mu[0].imag) < 1e-8*abs(mu[0])
    return pi/(4*mu[0].real*m1*m2), v[:, 0].reshape(nx, nth), p, th

# master integral with complex shift, 3D quadrature around the exchange pole
eta, z0, p3, p4 = 0.8, 0.6, 0.4, 0.7; e2 = 1-eta**2
s, ws = GL(120); s = (s+1)/2; q = (s/(1-s))[:, None, None]; wq = (ws/2/(1-s)**2)[:, None, None]
t, wt = GL(80); t = ((t+1)*pi/2)[None, :, None]; wt = (wt*pi/2)[None, :, None]
u, wu = GL(60); u = u[None, None, :]; wu = wu[None, None, :]
Ak = p3**2+p4**2+q*q+2*q*(p4*np.cos(t)+p3*np.sin(t)*u)+e2+2j*eta*z0*(p4+q*np.cos(t))
lhs = np.sum(2*pi*wq*wt*wu*q*np.sin(t)**2/Ak**3)
A = lambda z: p3**2+p4**2+e2+2j*eta*z*p4
rhs = pi**2/(2*(e2+eta**2*z0**2)*A(z0))
assert abs(lhs/rhs-1) < 1e-6
# hat-function identity
R = lambda y: (1+y)/(1+z0) if y < z0 else (1-y)/(1-z0)
hat = (quad(lambda y: (R(y)/A(y)**3).real, -1, 1, points=[z0])[0]
       + 1j*quad(lambda y: (R(y)/A(y)**3).imag, -1, 1, points=[z0])[0])
assert abs(hat*A(1)*A(-1)*A(z0)-1) < 1e-7
lam0 = lam_1d(1.0); assert abs(lam0-2) < 1e-9
print(f"M=0: lambda = {lam0:.8f}, alpha = {pi*lam0:.6f}")

# 1D equation against 4D equation
for eps, nth in ((0.6, 255), (0.3, 255), (0.05, 511)):
    a1 = pi*lam_1d(eps); a4, v, p, th = alpha_4d(1., 1., 2*sqrt(1-eps**2), nth)
    print(f"eps={eps}: alpha 1D = {a1:.8f}, alpha 4D = {a4:.8f}")
    assert abs(a4/a1-1) < 1e-7
    if eps == 0.6:                   # amplitude itself
        x, w = GL(30); za = (x+1)/4; sol = inner(a1/pi, eps, True); ser = series(a1/pi, eps)
        g = np.r_[sol.sol(np.arcsinh(za/eps))[0], ser(0.5-za)*sol.y[0, -1]/ser(0.5)]
        z = np.r_[za, za+0.5]; wz = np.r_[w, w]; et = sqrt(1-eps**2)
        Az = (p*p+eps**2)[..., None]+2j*et*z*(p*np.cos(th))[..., None]
        vm = p*np.sin(th)*np.sum(wz*g/(eps**2+et**2*z*z)*(1/Az).real, axis=-1)
        i = np.unravel_index(np.argmax(vm), vm.shape)
        err = np.max(abs(v/v[i]-vm/vm[i])); assert err < 1e-5
        print(f"eps=0.6: max amplitude difference = {err:.1e}")
a03 = pi*lam_1d(0.3)
n, L = 799, 80.; j = np.arange(1, n+1); uu = -L/2+L*j/(n+1)   # Schroedinger form in u
Sm = sqrt(2/(n+1))*np.sin(pi*np.outer(j, j)/(n+1)); rt = 1/sqrt(np.cosh(uu)-1+2*0.3**2)
au = 2*pi/np.linalg.eigvalsh(rt[:, None]*((Sm/((pi*j/L)**2+0.25))@Sm)*rt[None, :])[-1]
Mu = sqrt(25-16*0.3**2); aun = alpha_4d(1., 4., Mu, 255)[0]
print(f"eps=0.3: alpha u-form = {au:.8f}")
print(f"m1=1, m2=4, M={Mu:.6f} (eps=0.3): alpha 4D = {aun:.8f}")
assert abs(au/a03-1) < 1e-7 and abs(aun/a03-1) < 1e-7

# weak coupling
assert abs(Dint(1e-3)-(pi/1e-3+4*log(2e-3)-2)) < 2e-2
Iac = quad(lambda y: np.arctan2(1, y)**2, 0, np.inf, epsabs=1e-11)[0]
assert abs(Iac-pi*log(2)) < 1e-7
print(f"int arccot^2 = {Iac:.7f}, ln4-1/2 = {log(4)-0.5:.6f}, ln2-1/2 = {log(2)-0.5:.6f}")
Y = {}
for eps in (1e-3, 1e-4, 1e-5, 1e-6, 1e-7):
    Y[eps] = (2*eps/(pi*lam_1d(eps))-1)/eps
    k = Y[eps]*pi/4-log(eps)
    print(f"eps={eps:.0e}: (pi/4eps)(2eps/(pi lam)-1) - ln eps = {k:.5f}")
    assert abs(k-(log(4)-0.5)) < 3*eps*log(eps)**2+1e-4   # 1e-4: ODE error / eps
slope = (Y[1e-6]-Y[1e-7])/log(10)
print(f"log coefficient = {slope:.5f}, 4/pi = {4/pi:.5f}")
assert abs(slope-4/pi) < 1e-3

# time-ordered origin; momenta in units of reduced mass*alpha, energies in B0
qq = 0.7
f = lambda c, y: (16*y*y*(1+(2*y*y+qq*qq-2*y*qq*c)/2)
                  / (pi*(1+y*y)**2*(1+y*y+qq*qq-2*y*qq*c)**2))
me = dblquad(f, 0, np.inf, -1, 1)[0]
assert abs(me-8/(qq*qq+4)) < 1e-6    # <H0-E> in flight equals <(alpha/r) exp(iqr)>
print(f"q=0.7: <H0-E>/B0 = {me:.6f}, <V exp(iqr)>/B0 = {8/(qq*qq+4):.6f}")
def retard(a, h=0.1):                # retardation shift / (4 alpha B0/pi), no expansion
    y = np.exp(np.arange(-12, 12, h))[:, None]; d = np.exp(np.arange(-38, 14, h))[None, :]
    x = y+d; tau = a/2*(1+(x*x+y*y)/2)
    F = x*y/((1+x*x)**2*(1+y*y)**2)*(np.log1p(tau/d)-np.log1p(tau/(x+y)))
    return 16/(pi*a)*2*h*h*np.sum(F*y*d)
cret = retard(1e-5)+log(1e-5); assert abs(cret-0.5) < 1e-3
assert abs(retard(1e-6)+log(1e-6)-0.5) < 1e-3
ft = quad(lambda y: np.sinc(1.3*y/pi)*1.3*np.exp(-0.8*y), 0, 60, limit=300)[0]
assert abs(ft-np.arctan(1.3/0.8)) < 1e-7
a_, b_, c_, r, m, al = sp.symbols('a b c r m alpha', positive=True)
tot = {'lad': 0, 'cross': 0}
for o in itertools.permutations(['1a', '1b', '2a', '2b']):
    if o.index('1a') > o.index('1b'): continue
    den = [sum(en for nm, en in (('a', a_), ('b', b_))
               if [ev[1] for ev in o[:k]].count(nm) == 1) for k in (1, 2, 3)]
    if 0 in den: continue            # reducible: iteration of single exchange
    tot['lad' if o.index('2a') < o.index('2b') else 'cross'] += 1/(den[0]*den[1]*den[2])
assert sp.simplify(tot['lad']-2/(a_*b_*(a_+b_))) == 0
assert sp.simplify(tot['lad']+tot['cross']-2/(a_**2*b_)-2/(a_*b_**2)) == 0
eik = sum(1/(x*(x+y)*(x+y+w)) for x, y, w in itertools.permutations([a_, b_, c_]))
assert sp.simplify(eik-1/(a_*b_*c_)) == 0
at = 1e-5; et_ = eps_of_alpha(at); Bt = 2*et_**2/(1+sqrt(1-et_**2))
cBS = (4*Bt/at**2-1)*pi/(4*at)-log(at); cTO = Iac/pi-cret
print(f"alpha=1e-5: retardation const = {cret:.5f}, stretched box = {Iac/pi:.5f}")
print(f"alpha=1e-5: constant from BS = {cBS:.5f}, time-ordered = {cTO:.5f}")
assert abs(cBS-cTO) < 6e-3           # remainder is of order alpha ln^2 alpha
psi = sp.exp(-m*al*r)                # static-source Klein-Gordon ground state
assert sp.simplify((-sp.diff(r*psi, r, 2)/r+(m**2-2*m*al/r)*psi)/psi-m**2*(1-al**2)) == 0
for a in (0.1, 0.01):
    lad = 4*eps_of_alpha(a)**2/a**2; ex = 2*(1-sqrt(1-a*a))/a**2
    fo = 1+4*a/pi*(log(2*a)-0.5)
    print(f"m2=inf, alpha={a}: B/B0 ladder {lad:.5f}, formula {fo:.5f}, exact {ex:.6f}")
    assert abs(ex-1) < a*a and ex-lad > a and abs(lad-fo) < 3*(a*log(a))**2

# worked example: scalars with the electron mass, alpha = e^2/(hbar c)
a = const.fine_structure; mc2 = const.m_e*const.c**2/const.e
eps = eps_of_alpha(a); B = 2*mc2*eps**2/(1+sqrt(1-eps**2)); B0 = mc2*a*a/4
dl = 4*a/pi*log(a); dc = 4*a/pi*(log(2)-0.5)
print(f"alpha = {a:.9f}, ln alpha = {log(a):.5f}, alpha^2 = {a*a:.3e}")
print(f"m c^2 = {mc2:.2f} eV")
print(f"lambda = {a/pi:.6e}, eps = {eps:.6e}, alpha/2 = {a/2:.6e}")
print(f"(4a/pi) ln a = {dl:.5f}, (4a/pi)(ln2-1/2) = {dc:.5f}")
print(f"B0 = {B0:.4f} eV")
print(f"B log only = {B0*(1+dl):.4f} eV")
print(f"B log + constant = {B0*(1+dl+dc):.4f} eV")
print(f"B numerical = {B:.4f} eV = {B*const.e*1e7:.4e} erg, B/B0 = {B/B0:.5f}")
print(f"B0 - B = {B0-B:.4f} eV, B0*alpha^2 = {B0*a*a:.2e} eV")
print(f"log window: m c^2 a^2 = {mc2*a*a:.2f} eV to m c^2 a = {mc2*a:.0f} eV")
assert abs(B/B0-(1+dl+dc)) < 4e-3
print("ALL CHECKS PASSED")
```

Printed output:

```
M=0: lambda = 2.00000000, alpha = 6.283185
eps=0.6: alpha 1D = 2.84983927, alpha 4D = 2.84983927
eps=0.6: max amplitude difference = 5.1e-07
eps=0.3: alpha 1D = 1.06127116, alpha 4D = 1.06127116
eps=0.05: alpha 1D = 0.11838866, alpha 4D = 0.11838866
eps=0.3: alpha u-form = 1.06127116
m1=1, m2=4, M=4.853864 (eps=0.3): alpha 4D = 1.06127116
int arccot^2 = 2.1775861, ln4-1/2 = 0.886294, ln2-1/2 = 0.193147
eps=1e-03: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.85814
eps=1e-04: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.88125
eps=1e-05: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.88550
eps=1e-06: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.88618
eps=1e-07: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.88628
log coefficient = 1.27318, 4/pi = 1.27324
q=0.7: <H0-E>/B0 = 1.781737, <V exp(iqr)>/B0 = 1.781737
alpha=1e-5: retardation const = 0.50000, stretched box = 0.69315
alpha=1e-5: constant from BS = 0.19385, time-ordered = 0.19314
m2=inf, alpha=0.1: B/B0 ladder 0.73897, formula 0.73142, exact 1.002513
m2=inf, alpha=0.01: B/B0 ladder 0.94481, formula 0.94382, exact 1.000025
alpha = 0.007297353, ln alpha = -4.92024, alpha^2 = 5.325e-05
m c^2 = 510998.95 eV
lambda = 2.322819e-03, eps = 3.568818e-03, alpha/2 = 3.648676e-03
(4a/pi) ln a = -0.04572, (4a/pi)(ln2-1/2) = 0.00179
B0 = 6.8028 eV
B log only = 6.4919 eV
B log + constant = 6.5041 eV
B numerical = 6.5083 eV = 1.0428e-11 erg, B/B0 = 0.95671
B0 - B = 0.2945 eV, B0*alpha^2 = 3.62e-04 eV
log window: m c^2 a^2 = 27.21 eV to m c^2 a = 3729 eV
ALL CHECKS PASSED
```
